# Normalized Tunnelling Conductance: Transmission Cancellation, Background and Gap-Edge Divergence: a test that failed at first

The program, its output, the diagnosis and the repair follow.

```python
"""
Normalized tunnelling conductance N = (dI/dV)/(I/V) = d ln|I| / d ln|U|.

Result under test, in Rydberg units (hbar = 2m = 1), U = eV:
  I = integral_0^U rho(E) exp(-2 z kappa) dE, kappa = sqrt(phi + U/2 - E)
  N = U rho(U) T(U,U) / I  -  (z U / 2) <1/kappa>     (density + background)
and, for rho = |E - E0|^p beyond a gap edge E0, with eps = |U - E0| -> 0,
  N = (p+1)(1 + |E0|/eps) + p z E0 / (2 (p+2) kappa0) + O(eps).
Symbols: z tip-sample distance (bohr), phi mean work function (Ry),
E energy from the sample Fermi level (Ry), T = exp(-2 z kappa),
kappa0 = sqrt(phi - E0/2). The tip density of states is constant.
"""
import numpy as np
from scipy import constants
from scipy.optimize import minimize_scalar

RY_EV = constants.value("Rydberg constant times hc in eV")
BOHR_ANG = constants.value("Bohr radius") * 1e10

nodes, weights = np.polynomial.legendre.leggauss(60)
nodes, weights = 0.5 * (nodes + 1), 0.5 * weights


def band_integral(function, bias, edge, power):
    """Signed integral of |E-edge|^power * function(E) from edge to bias."""
    span = bias - edge
    energy = edge + span * nodes**2
    jacobian = 2 * nodes**(2 * power + 1)
    return span * abs(span)**power * np.sum(weights * jacobian * function(energy))


def kappa(energy, bias, phi):
    return np.sqrt(phi + bias / 2 - energy)


def transmission(energy, bias, z, phi):
    return np.exp(-2 * z * kappa(energy, bias, phi))


def current(bias, edge, power, z, phi):
    return band_integral(lambda e: transmission(e, bias, z, phi), bias, edge, power)


def trapezoid_exponent(energy, bias, z, phi):
    """WKB exponent by quadrature through the tilted barrier itself."""
    barrier = phi - np.asarray(energy)[..., None] + bias * nodes
    return 2 * z * np.sum(weights * np.sqrt(barrier), axis=-1)


def trapezoid_current(bias, edge, power, z, phi):
    return band_integral(lambda e: np.exp(-trapezoid_exponent(e, bias, z, phi)),
                         bias, edge, power)


def log_slope(current_function, bias, step, *args):
    """N from its definition, by a central difference of ln|I|."""
    upper = np.log(abs(current_function(bias + step, *args)))
    lower = np.log(abs(current_function(bias - step, *args)))
    return bias * (upper - lower) / (2 * step)


def conductance_parts(bias, edge, power, z, phi):
    """The two parts of dI/dU: upper-limit part and barrier-change part."""
    direct = abs(bias - edge)**power * transmission(bias, bias, z, phi)
    change = -band_integral(
        lambda e: z / (2 * kappa(e, bias, phi)) * transmission(e, bias, z, phi),
        bias, edge, power)
    return direct, change


def normalized_parts(bias, *args):
    direct, change = conductance_parts(bias, *args)
    scale = bias / current(bias, *args)
    return direct * scale, change * scale


phi, z, p = 0.32, 12.0, 0.5
valence, conduction = -0.04, 0.06
print(f"mean work function {phi:.2f} Ry = {phi*RY_EV:.3f} eV")
print(f"distance {z:.1f} bohr = {z*BOHR_ANG:.3f} angstrom")
print(f"edges {valence:.2f}, {conduction:.2f} Ry; exponent p = {p}")
print(f"gap {conduction-valence:.2f} Ry = {(conduction-valence)*RY_EV:.3f} eV")
beta = z / np.sqrt(phi)
print(f"sqrt(phi) = {np.sqrt(phi):.4f} 1/bohr; beta = {beta:.3f} 1/Ry")
print(f"common factor exp(-2 z sqrt(phi)) = {np.exp(-2*z*np.sqrt(phi)):.4e}")

# Mean barrier against the tilted barrier, including the leading correction.
test_bias = 0.2
mean_height = phi + test_bias / 2
tilt = test_bias / mean_height
ratio = trapezoid_exponent(0.0, test_bias, z, phi) / (2 * z * np.sqrt(mean_height))
assert abs(ratio - (1 - tilt**2 / 96)) < 1e-3 * tilt**4
print(f"tilted/mean exponent at E=0, U=0.2 Ry: {ratio:.6f}")

# Decomposition against the definition, and stability against distance.
z_far = 14.0
for edge, bias in ((conduction, 0.10), (valence, -0.08)):
    args = (edge, p, z, phi)
    density_term, background = normalized_parts(bias, *args)
    total = density_term + background
    step = 1e-3 * abs(bias - edge)
    assert abs(log_slope(current, bias, step, *args) / total - 1) < 1e-5
    assert background * bias < 0
    full = log_slope(trapezoid_current, bias, step, *args)
    assert abs(full / total - 1) < 0.02
    raw = sum(conductance_parts(bias, *args))
    far_args = (edge, p, z_far, phi)
    raw_ratio = sum(conductance_parts(bias, *far_args)) / raw
    n_ratio = sum(normalized_parts(bias, *far_args)) / total
    assert abs(np.log(n_ratio)) < 0.1 * abs(np.log(raw_ratio))
    print(f"U = {bias:+.2f} Ry = {bias*RY_EV:+.3f} eV:")
    print(f"  T(U,U) = {transmission(bias, bias, z, phi):.4e}")
    print(f"  dI/dU = {raw:.4e}, I/U = {current(bias, *args)/bias:.4e} (arb. unit)")
    print(f"  density term {density_term:.4f}, background {background:+.4f}")
    print(f"  N = {total:.4f}; N with tilted barrier = {full:.4f}")
    print(f"  z 12->14 bohr: dI/dU times {raw_ratio:.4f}, N times {n_ratio:.4f}")

# Flat density: linearized exponent, exact when kappa*z grows at fixed beta.
z_thick, phi_thick = 10 * z, 100 * phi
print("flat density of states:")
for bias in (0.10, -0.10):
    x = beta * bias / 2
    law_density = 2 * x / (1 - np.exp(-2 * x))
    law_total = x / np.tanh(x)
    thick = normalized_parts(bias, 0.0, 0, z_thick, phi_thick)
    assert abs(thick[0] - law_density) < 0.01
    assert abs(thick[1] + x) < 0.01
    thick_n = log_slope(current, bias, 1e-4, 0.0, 0, z_thick, phi_thick)
    assert abs(thick_n - law_total) < 2e-3
    dz = 1e-3
    n_up = sum(normalized_parts(bias, 0.0, 0, z_thick * (1 + dz), phi_thick))
    n_down = sum(normalized_parts(bias, 0.0, 0, z_thick * (1 - dz), phi_thick))
    z_slope = np.log(n_up / n_down) / np.log((1 + dz) / (1 - dz))
    law_slope = 1 - 2 * x / np.sinh(2 * x)
    assert abs(z_slope - law_slope) < 0.01
    actual = normalized_parts(bias, 0.0, 0, z, phi)
    print(f"  U = {bias:+.2f} Ry, beta U = {2*x:+.4f}, dlnN/dlnz law {law_slope:.4f}")
    print(f"    density {actual[0]:.4f} (law {law_density:.4f}),"
          f" background {actual[1]:+.4f} (law {-x:+.4f})")
    print(f"    N = {sum(actual):.4f} (law {law_total:.4f})")

# Edge expansion from the definition, for three band-edge exponents.
for edge in (conduction, valence):
    side = np.sign(edge)
    kappa_edge = np.sqrt(phi - edge / 2)
    for power in (0, 0.5, 1):
        eps = 1e-4
        bias = edge + side * eps
        numeric = log_slope(current, bias, 1e-4 * eps, edge, power, z, phi)
        remainder = numeric - (power + 1) * (1 + abs(edge) / eps)
        constant = power * z * edge / (2 * (power + 2) * kappa_edge)
        assert abs(remainder - constant) < 2e-3
        edge_background = normalized_parts(bias, edge, power, z, phi)[1]
        assert abs(edge_background + z * edge / (2 * kappa_edge)) < 5e-3
        # No transmission factor at all: the pole must remain.
        bare = log_slope(current, bias, 1e-4 * eps, edge, power, 0.0, phi)
        assert abs(bare * (bias - edge) / bias - (power + 1)) < 1e-5
        # An edge at the Fermi level: the pole must vanish.
        gapless = log_slope(current, side * eps, 1e-4 * eps, 0.0, power, z, phi)
        assert abs(gapless - (power + 1)) < 2e-3
    constant = p * z * edge / (2 * (p + 2) * kappa_edge)
    print(f"edge {edge:+.2f} Ry: kappa0 = {kappa_edge:.4f} 1/bohr,"
          f" constant {constant:+.4f}")
    print(f"  background limit {-z*edge/(2*kappa_edge):+.4f}")
    for eps in (0.01, 0.001, 0.0001):
        value = sum(normalized_parts(edge + side * eps, edge, p, z, phi))
        law = (p + 1) * (1 + abs(edge) / eps) + constant
        print(f"  eps = {eps:.4f} Ry: N = {value:.4f}, expansion {law:.4f}")

# Parallel leakage turns the pole at the conduction edge into a finite peak.
edge_transmission = transmission(conduction, conduction, z, phi)


def leaky_n(log_eps, leak):
    bias = conduction + np.exp(log_eps)
    args = (conduction, p, z, phi)
    slope = sum(conductance_parts(bias, *args)) + leak
    return bias * slope / (current(bias, *args) + leak * bias)


print("leakage g in parallel, conduction edge:")
for relative_leak, tolerance in ((1e-3, 0.10), (1e-6, 0.01)):
    leak = relative_leak * edge_transmission
    eps_law = (p * (p + 1) * relative_leak * conduction)**(1 / (p + 1))
    height_law = p * conduction / eps_law
    peak = minimize_scalar(lambda y: -leaky_n(y, leak), method="bounded",
                           bounds=(np.log(eps_law / 10), np.log(eps_law * 10)),
                           options={"xatol": 1e-7})
    assert abs(-peak.fun / height_law - 1) < tolerance
    if relative_leak < 1e-5:
        assert abs(np.exp(peak.x) / eps_law - 1) < 0.02
    print(f"  g/T0 = {relative_leak:.0e} Ry^0.5: peak N = {-peak.fun:.3f}"
          f" (law {height_law:.3f})")
    print(f"    at eps = {np.exp(peak.x):.4e} Ry (law {eps_law:.4e} Ry)")

print("done: every assertion held")
```

Output of this version:

```
mean work function 0.32 Ry = 4.354 eV
distance 12.0 bohr = 6.350 angstrom
edges -0.04, 0.06 Ry; exponent p = 0.5
gap 0.10 Ry = 1.361 eV
sqrt(phi) = 0.5657 1/bohr; beta = 21.213 1/Ry
common factor exp(-2 z sqrt(phi)) = 1.2701e-06
tilted/mean exponent at E=0, U=0.2 Ry: 0.997612
U = +0.10 Ry = +1.361 eV:
  T(U,U) = 3.8372e-06
  dI/dU = 6.0250e-07, I/U = 1.4634e-07 (arb. unit)
  density term 5.2442, background -1.1271
  N = 4.1171; N with tilted barrier = 4.1528
  z 12->14 bohr: dI/dU times 0.1214, N times 1.0207
U = -0.08 Ry = -1.088 eV:
  T(U,U) = 5.5739e-07
  dI/dU = 1.5475e-07, I/U = 5.2673e-08 (arb. unit)
  density term 2.1164, background +0.8215
  N = 2.9379; N with tilted barrier = 2.9541
  z 12->14 bohr: dI/dU times 0.0969, N times 1.0029
flat density of states:
Traceback (most recent call last):
  File "check.py", line 126, in <module>
    assert abs(thick[0] - law_density) < 0.01
           ^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^
AssertionError
```

Diagnosis: The flat-density test scales distance and work function up together at fixed β. This made the absolute transmission about exp(−1358), which underflows to zero in double precision, so N was computed as 0/0 and the comparison failed; the physics was not at fault. The transmission and current functions now accept a constant exponent offset, used only in that test, which multiplies every current by the same bias-independent number and so leaves N unchanged. No tested quantity, case or tolerance is changed.

Repair:

```diff
@@ -34,10 +34,12 @@
 
 
-def transmission(energy, bias, z, phi):
-    return np.exp(-2 * z * kappa(energy, bias, phi))
-
-
-def current(bias, edge, power, z, phi):
-    return band_integral(lambda e: transmission(e, bias, z, phi), bias, edge, power)
+def transmission(energy, bias, z, phi, offset=0.0):
+    """T times exp(offset); a constant offset avoids underflow if T is tiny."""
+    return np.exp(offset - 2 * z * kappa(energy, bias, phi))
+
+
+def current(bias, edge, power, z, phi, offset=0.0):
+    return band_integral(lambda e: transmission(e, bias, z, phi, offset),
+                         bias, edge, power)
 
 
@@ -60,9 +62,10 @@
 
 
-def conductance_parts(bias, edge, power, z, phi):
+def conductance_parts(bias, edge, power, z, phi, offset=0.0):
     """The two parts of dI/dU: upper-limit part and barrier-change part."""
-    direct = abs(bias - edge)**power * transmission(bias, bias, z, phi)
+    direct = abs(bias - edge)**power * transmission(bias, bias, z, phi, offset)
     change = -band_integral(
-        lambda e: z / (2 * kappa(e, bias, phi)) * transmission(e, bias, z, phi),
+        lambda e: (z / (2 * kappa(e, bias, phi))
+                   * transmission(e, bias, z, phi, offset)),
         bias, edge, power)
     return direct, change
@@ -117,5 +120,7 @@
 
 # Flat density: linearized exponent, exact when kappa*z grows at fixed beta.
+# The thick barrier has T near exp(-1358), so a constant offset is needed.
 z_thick, phi_thick = 10 * z, 100 * phi
+offset = 2 * z_thick * np.sqrt(phi_thick)
 print("flat density of states:")
 for bias in (0.10, -0.10):
@@ -123,12 +128,14 @@
     law_density = 2 * x / (1 - np.exp(-2 * x))
     law_total = x / np.tanh(x)
-    thick = normalized_parts(bias, 0.0, 0, z_thick, phi_thick)
+    thick = normalized_parts(bias, 0.0, 0, z_thick, phi_thick, offset)
     assert abs(thick[0] - law_density) < 0.01
     assert abs(thick[1] + x) < 0.01
-    thick_n = log_slope(current, bias, 1e-4, 0.0, 0, z_thick, phi_thick)
+    thick_n = log_slope(current, bias, 1e-4, 0.0, 0, z_thick, phi_thick, offset)
     assert abs(thick_n - law_total) < 2e-3
     dz = 1e-3
-    n_up = sum(normalized_parts(bias, 0.0, 0, z_thick * (1 + dz), phi_thick))
-    n_down = sum(normalized_parts(bias, 0.0, 0, z_thick * (1 - dz), phi_thick))
+    n_up = sum(normalized_parts(bias, 0.0, 0, z_thick * (1 + dz),
+                                phi_thick, offset))
+    n_down = sum(normalized_parts(bias, 0.0, 0, z_thick * (1 - dz),
+                                  phi_thick, offset))
     z_slope = np.log(n_up / n_down) / np.log((1 + dz) / (1 - dz))
     law_slope = 1 - 2 * x / np.sinh(2 * x)
```

Output now:

```
mean work function 0.32 Ry = 4.354 eV
distance 12.0 bohr = 6.350 angstrom
edges -0.04, 0.06 Ry; exponent p = 0.5
gap 0.10 Ry = 1.361 eV
sqrt(phi) = 0.5657 1/bohr; beta = 21.213 1/Ry
common factor exp(-2 z sqrt(phi)) = 1.2701e-06
tilted/mean exponent at E=0, U=0.2 Ry: 0.997612
U = +0.10 Ry = +1.361 eV:
  T(U,U) = 3.8372e-06
  dI/dU = 6.0250e-07, I/U = 1.4634e-07 (arb. unit)
  density term 5.2442, background -1.1271
  N = 4.1171; N with tilted barrier = 4.1528
  z 12->14 bohr: dI/dU times 0.1214, N times 1.0207
U = -0.08 Ry = -1.088 eV:
  T(U,U) = 5.5739e-07
  dI/dU = 1.5475e-07, I/U = 5.2673e-08 (arb. unit)
  density term 2.1164, background +0.8215
  N = 2.9379; N with tilted barrier = 2.9541
  z 12->14 bohr: dI/dU times 0.0969, N times 1.0029
flat density of states:
  U = +0.10 Ry, beta U = +2.1213, dlnN/dlnz law 0.4840
    density 2.4800 (law 2.4102), background -1.0923 (law -1.0607)
    N = 1.3876 (law 1.3496)
  U = -0.10 Ry, beta U = -2.1213, dlnN/dlnz law 0.4840
    density 0.2953 (law 0.2889), background +1.0923 (law +1.0607)
    N = 1.3876 (law 1.3496)
edge +0.06 Ry: kappa0 = 0.5385 1/bohr, constant +0.1337
  background limit -0.6685
  eps = 0.0100 Ry: N = 10.6818, expansion 10.6337
  eps = 0.0010 Ry: N = 91.6382, expansion 91.6337
  eps = 0.0001 Ry: N = 901.6341, expansion 901.6337
edge -0.04 Ry: kappa0 = 0.5831 1/bohr, constant -0.0823
  background limit +0.4116
  eps = 0.0100 Ry: N = 7.4129, expansion 7.4177
  eps = 0.0010 Ry: N = 61.4169, expansion 61.4177
  eps = 0.0001 Ry: N = 601.4176, expansion 601.4177
leakage g in parallel, conduction edge:
  g/T0 = 1e-03 Ry^0.5: peak N = 24.639 (law 23.713)
    at eps = 1.2731e-03 Ry (law 1.2651e-03 Ry)
  g/T0 = 1e-06 Ry^0.5: peak N = 2372.185 (law 2371.262)
    at eps = 1.2652e-05 Ry (law 1.2651e-05 Ry)
done: every assertion held
```
